**Constrained-RPA screening and two double-counting subtractions in a four-site model**

The program tests the two-stage relation \(W=W^R+W^RP^AW\), where \(W^R\) is screened by all transitions except those inside the active space and \(P^A\) is the active polarisation. It compares the one-body splitting left by an HF-like subtraction with that left by a G0W0 subtraction, for a local and a full-exchange mean field. Assertions compare the static constrained interaction with a self-consistent Hartree response, and the closed self-energy formulas with imaginary-axis quadrature. Others cover the uncoupled limit, the active-space energies, and the narrowing of the hopping by a fast environment, which is compared with an electron–oscillator diagonalization. The fast-environment case uses a cross coupling too large for a positive definite interaction, so it tests only the algebra. The program also asserts that, for both starts in this example, the G0W0 subtraction gives a singlet–triplet gap closer to full diagonalization than the HF-like one. The output gives gaps of 1.345 eV (local) and 1.272 eV (exchange) with the G0W0 subtraction, 2.741 eV and 1.114 eV with the HF-like one, and 1.361 eV from full diagonalization. For the odd singlet the HF-like result with the exchange start is the closest of the four, so the better subtraction does not improve every excitation.

## Numerical verification

```python
# Result under test: constrained-RPA screening for an active space, and two
# double-counting subtractions for its one-body splitting.
# W = W_rest + W_rest P_active W, where W_rest is screened by every transition
# except those with both ends in the active space.
# Model: active sites 1,2 and environment sites 3,4, two electrons in each pair,
# density-density interaction v, no hopping between pairs. Energies in hartree.
# K, K_env, M: odd-channel interactions (active, environment, cross).
# "HF-like" subtracts Hartree and exchange with static W_rest; "G0W0" subtracts
# the G0W0 self-energy of the active Hamiltonian from that of the full system.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def polarisation(freq2, gaps, dens):
    """Spin-summed P at squared frequency freq2; columns of dens: transitions."""
    return (dens * (4 * gaps / (freq2 - gaps**2))) @ dens.T


def screen(v, p):
    return np.linalg.solve(np.eye(len(v)) - v @ p, v)


def screen_by_modes(freq2, v, gaps, dens):
    """Screened interaction from diagonalized RPA density oscillations."""
    r = dens * np.sqrt(gaps)
    squares, modes = np.linalg.eigh(np.diag(gaps**2) + 4 * r.T @ v @ r)
    amp = v @ r @ modes
    return v + (amp * (4 / (freq2 - squares))) @ amp.T


# --- Two-stage screening with hybridized orbitals -------------------------
rng = np.random.default_rng(4)
a = rng.normal(size=(6, 6))
energies, orbitals = np.linalg.eigh(a + a.T)
b = rng.normal(size=(6, 6))
v_random = 0.1 * b @ b.T + 0.2 * np.eye(6)
pairs = [(i, j) for i in range(3) for j in range(3, 6)]
gaps_r = np.array([energies[j] - energies[i] for i, j in pairs])
dens_r = np.array([orbitals[:, i] * orbitals[:, j] for i, j in pairs]).T
active_set = {1, 2, 3, 4}
inside = np.array([i in active_set and j in active_set for i, j in pairs])
touching = np.array([i in active_set or j in active_set for i, j in pairs])
for freq2 in (0.0, -0.2, -3.0):
    w_all = screen_by_modes(freq2, v_random, gaps_r, dens_r)
    p_in = polarisation(freq2, gaps_r[inside], dens_r[:, inside])
    w_rest = screen_by_modes(freq2, v_random, gaps_r[~inside], dens_r[:, ~inside])
    assert np.allclose(screen(w_rest, p_in), w_all, atol=1e-9)
    w_bad = screen_by_modes(freq2, v_random, gaps_r[~touching],
                            dens_r[:, ~touching])
    mismatch = np.linalg.norm(screen(w_bad, p_in) - w_all) / np.linalg.norm(w_all)
    assert mismatch > 1e-3
    if freq2 == 0.0:
        static_mismatch = mismatch

# --- Model parameters -----------------------------------------------------
DELTA, D_ENV = 0.08, 0.30
U, V12, V13, V14 = 0.30, 0.20, 0.22, 0.14
U_ENV, V34 = 0.30, 0.20


def site_interaction(v13, v14):
    return np.array([[U, V12, v13, v14], [V12, U, v14, v13],
                     [v13, v14, U_ENV, V34], [v14, v13, V34, U_ENV]])


v_site = site_interaction(V13, V14)
v_uncoupled = site_interaction((V13 + V14) / 2, (V13 + V14) / 2)
assert np.linalg.eigvalsh(v_site)[0] > 0
K, K_ENV, M = (U - V12) / 2, (U_ENV - V34) / 2, (V13 - V14) / 2
g_orb = np.array([1.0, 1.0]) / np.sqrt(2)
u_orb = np.array([1.0, -1.0]) / np.sqrt(2)
dens_act = np.array([[0.5], [-0.5], [0.0], [0.0]])
dens_env = np.array([[0.0], [0.0], [0.5], [-0.5]])


def exchange_splitting(w):
    matrix = -np.outer(g_orb, g_orb) * w[:2, :2]
    return u_orb @ matrix @ u_orb - g_orb @ matrix @ g_orb


def from_definition(v, share):
    """Splittings by site-space inversion and imaginary-axis quadrature.

    share is the fraction of bare exchange contained in the mean field."""
    gap_a = np.array([DELTA + share * v[0, 1]])
    gap_e = np.array([D_ENV + share * v[2, 3]])
    w_rest = screen(v, polarisation(0.0, gap_e, dens_env))

    def w_full(x):
        return screen(v, polarisation(-x * x, gap_a, dens_act)
                      + polarisation(-x * x, gap_e, dens_env))

    def w_model(x):
        return screen(w_rest, polarisation(-x * x, gap_a, dens_act))

    def correlation_splitting(w_function, w_instant):
        sigma = []
        for own, other, step in ((g_orb, u_orb, -gap_a[0]),
                                 (u_orb, g_orb, gap_a[0])):
            same, cross = own * own, own * other
            induced = (w_function(0.1) - w_instant)[:2, :2]
            assert abs(same @ induced @ same) < 1e-12

            def integrand(x):
                wc = (w_function(x) - w_instant)[:2, :2]
                return -(cross @ wc @ cross) * step / (step**2 + x * x) / np.pi

            sigma.append(quad(integrand, 0, np.inf, epsabs=1e-11,
                              epsrel=1e-9, limit=200)[0])
        return sigma[1] - sigma[0]

    c_full = correlation_splitting(w_full, v)
    c_model = correlation_splitting(w_model, w_rest)
    x_full, x_model = exchange_splitting(v), exchange_splitting(w_rest)
    quasi = gap_a[0] - share * v[0, 1] + x_full + c_full
    return dict(start=gap_a[0], k_rest=dens_act[:, 0] @ w_rest @ dens_act[:, 0],
                w11=w_rest[0, 0], w12=w_rest[0, 1], c_full=c_full,
                c_model=c_model, quasi=quasi, hf=gap_a[0] - x_model,
                gw=quasi - x_model - c_model)


def closed_form(gap_a, gap_e, cross):
    """Derived formulas in the odd density channel."""
    omega_env2 = gap_e**2 + 4 * gap_e * K_ENV
    k_rest = K - 4 * gap_e * cross**2 / omega_env2
    off = 4 * np.sqrt(gap_a * gap_e) * cross
    squares, modes = np.linalg.eigh([[gap_a**2 + 4 * gap_a * K, off],
                                     [off, omega_env2]])
    omega = np.sqrt(squares)
    weight = 2 * (np.array([K * np.sqrt(gap_a), cross * np.sqrt(gap_e)])
                  @ modes)**2 / omega
    omega_a = np.sqrt(gap_a**2 + 4 * gap_a * k_rest)
    weight_a = 2 * gap_a * k_rest**2 / omega_a
    c_full = np.sum(2 * weight / (gap_a + omega))
    c_model = 2 * weight_a / (gap_a + omega_a)
    return dict(k_rest=k_rest, omega_env=np.sqrt(omega_env2), omega=omega,
                omega_a=omega_a, c_full=c_full, c_model=c_model,
                gw=DELTA - (K - k_rest) + c_full - c_model)


results, formulas = {}, {}
for name, share in (("local", 0.0), ("exchange", 1.0)):
    res = from_definition(v_site, share)
    form = closed_form(DELTA + share * V12, D_ENV + share * V34, M)
    for key in ("k_rest", "c_full", "c_model", "gw"):
        assert abs(res[key] - form[key]) < 1e-7, key
    assert abs(res["hf"] - (res["start"] - V12 - K + form["k_rest"])) < 1e-10
    results[name], formulas[name] = res, form
    alone = from_definition(v_uncoupled, share)
    assert abs(alone["gw"] - DELTA) < 1e-7
    assert abs(alone["hf"] - (DELTA - (1 - share) * V12)) < 1e-10
local = formulas["local"]

# --- K_rest from a self-consistent Hartree response of the environment ----
charge = 1e-3
delta_act = np.array([charge, -charge])
delta_env = np.zeros(2)
for _ in range(200):
    potential = v_site[2:, :2] @ delta_act + v_site[2:, 2:] @ delta_env
    h_env = np.diag(potential) - 0.5 * D_ENV * np.array([[0, 1], [1, 0]])
    lowest = np.linalg.eigh(h_env)[1][:, 0]
    delta_env = 0.5 * delta_env + 0.5 * (2 * lowest**2 - 1)
back = v_site[:2, 2:] @ delta_env
k_hartree = K + 0.5 * (back[0] - back[1]) / (2 * charge)
assert abs(k_hartree - local["k_rest"]) < 1e-7

# --- Many-electron diagonalization ----------------------------------------
# Each electron of given spin in a pair has two positions, so the Sz = 0
# states of a pair form a product of two two-level spaces.
X = np.array([[0.0, 1.0], [1.0, 0.0]])
Z = np.diag([1.0, -1.0])
R = np.array([[0.0, 1.0], [-1.0, 0.0]])


def place(matrix, position, count):
    out = np.eye(1)
    for k in range(count):
        out = np.kron(out, matrix if k == position else np.eye(2))
    return out


def swap_active(count):
    total = np.eye(2**count)
    for matrix, sign in ((X, 1), (R, -1), (Z, 1)):
        total = total + sign * place(matrix, 0, count) @ place(matrix, 1, count)
    return total / 2


def levels(h, swap, parity):
    """Lowest even singlet, odd triplet and odd singlet of the active pair."""
    values, vectors = np.linalg.eigh(swap + 3 * parity)
    found = []
    for label in (4, -4, -2):
        basis = vectors[:, np.abs(values - label) < 1e-7]
        found.append(np.linalg.eigvalsh(basis.T @ h @ basis)[0])
    return np.array(found)


def full_levels(v):
    z = [place(Z, k, 4) for k in range(4)]
    x = [place(X, k, 4) for k in range(4)]
    one = np.eye(16)
    n = [one + (z[0] + z[1]) / 2, one - (z[0] + z[1]) / 2,
         one + (z[2] + z[3]) / 2, one - (z[2] + z[3]) / 2]
    h = -DELTA / 2 * (x[0] + x[1]) - D_ENV / 2 * (x[2] + x[3])
    for p in range(4):
        h = h - 0.5 * v[p, p] * n[p]
        for q in range(4):
            h = h + 0.5 * v[p, q] * n[p] @ n[q]
    return levels(h, swap_active(4), x[0] @ x[1] @ x[2] @ x[3])


x_pair = place(X, 0, 2) + place(X, 1, 2)
dipole = place(Z, 0, 2) + place(Z, 1, 2)
parity_pair = place(X, 0, 2) @ place(X, 1, 2)


def active_gaps(splitting, k_rest):
    h = -splitting / 2 * x_pair + 0.5 * k_rest * dipole @ dipole
    # A negative splitting exchanges g and u; the spectrum is unchanged.
    e = levels(h, swap_active(2), parity_pair)
    root = np.sqrt(k_rest**2 + splitting**2)
    gaps = e[1:] - e[0]
    assert np.allclose(gaps, [root - k_rest, root + k_rest], atol=1e-10)
    return gaps


exact, free = full_levels(v_site), full_levels(v_uncoupled)
exact_gaps, free_gaps = exact[1:] - exact[0], free[1:] - free[0]
assert abs(exact[1] - free[1]) < 1e-10  # the triplet leaves the environment alone
gaps_out = {}
for name in results:
    for scheme in ("hf", "gw"):
        gaps_out[name, scheme] = active_gaps(results[name][scheme],
                                             results[name]["k_rest"])
    assert (abs(gaps_out[name, "gw"][0] - exact_gaps[0])
            < abs(gaps_out[name, "hf"][0] - exact_gaps[0]))


# --- Retarded W_rest represented by one oscillator ------------------------
def oscillator(size):
    lower = np.diag(np.sqrt(np.arange(1.0, size)), 1)
    return lower + lower.T, np.diag(np.arange(float(size)))


def retarded_gaps(size):
    shift, number = oscillator(size)
    omega = local["omega_env"]
    coupling = np.sqrt(omega * (K - local["k_rest"]) / 2)
    h = (np.kron(-DELTA / 2 * x_pair + 0.5 * K * dipole @ dipole, np.eye(size))
         + coupling * np.kron(dipole, shift) + omega * np.kron(np.eye(4), number))
    parity = np.kron(parity_pair, np.diag((-1.0)**np.arange(size)))
    e = levels(h, np.kron(swap_active(2), np.eye(size)), parity)
    return e[1:] - e[0]


dynamic_gaps = retarded_gaps(24)
assert np.allclose(dynamic_gaps, retarded_gaps(14), atol=1e-8)

# --- Fast environment: narrowing of the hopping at fixed static screening --
screening = K - local["k_rest"]
fast_d = 40.0
fast_omega = np.sqrt(fast_d**2 + 4 * fast_d * K_ENV)
fast = closed_form(DELTA, fast_d, np.sqrt(screening * fast_omega**2 / (4 * fast_d)))
narrow_gw = 1 - fast["gw"] / DELTA
shift, number = oscillator(12)
h_one = (np.kron(-DELTA / 2 * X, np.eye(12)) + fast_omega * np.kron(np.eye(2), number)
         + np.sqrt(fast_omega * screening / 2) * np.kron(Z, shift))
e_one = np.linalg.eigvalsh(h_one)
narrow_exact = 1 - (e_one[1] - e_one[0]) / DELTA
assert abs(narrow_gw / narrow_exact - 1) < 0.02
assert abs(narrow_gw * fast_omega / screening - 1) < 0.02

# --- Exact static odd response of the isolated environment ----------------
e_env, c_env = np.linalg.eigh(-D_ENV / 2 * x_pair + 0.5 * K_ENV * dipole @ dipole)
moments = c_env[:, 0] @ dipole @ c_env[:, 1:]
response_exact = np.sum(2 * moments**2 / (e_env[1:] - e_env[0]))
response_rpa = 4 * D_ENV / local["omega_env"]**2

# --- Output ---------------------------------------------------------------
print(f"bare active splitting Delta = {DELTA:.4f} hartree")
print(f"bare environment splitting D = {D_ENV:.4f} hartree")
print(f"U, v12 = {U:.3f}, {V12:.3f} hartree")
print(f"U_env, v34 = {U_ENV:.3f}, {V34:.3f} hartree")
print(f"v13, v14 = {V13:.3f}, {V14:.3f} hartree")
print(f"K, K_env, M = {K:.4f}, {K_ENV:.4f}, {M:.4f} hartree")
print(f"relative error of W if mixed transitions are dropped = {static_mismatch:.3f}")
for name in results:
    r, f = results[name], formulas[name]
    print(f"[{name} start]")
    print(f" mean-field active splitting = {r['start']:.5f} hartree")
    print(f" environment RPA frequency = {f['omega_env']:.5f} hartree")
    print(f" K_rest = {r['k_rest']:.5f} hartree")
    print(f" W_rest 11, 12 = {r['w11']:.5f}, {r['w12']:.5f} hartree")
    print(f" full RPA modes = {f['omega'][0]:.5f}, {f['omega'][1]:.5f} hartree")
    print(f" active-model RPA mode = {f['omega_a']:.5f} hartree")
    print(f" correlation splitting, full = {r['c_full']:.5f} hartree")
    print(f" correlation splitting, active = {r['c_model']:.5f} hartree")
    print(f" G0W0 splitting, self-energy at mean-field energies = {r['quasi']:.5f} hartree")
    for scheme, title in (("hf", "HF-like"), ("gw", "G0W0")):
        st, odd = gaps_out[name, scheme]
        print(f" {title} one-body splitting = {r[scheme]:.5f} hartree")
        print(f" {title} singlet-triplet = {st:.5f} hartree = {st*HARTREE_EV:.3f} eV")
        print(f" {title} odd singlet = {odd:.5f} hartree = {odd*HARTREE_EV:.3f} eV")
for title, pair in (("full diagonalization", exact_gaps),
                    ("uncoupled environment", free_gaps),
                    ("retarded W_rest, bare splitting", dynamic_gaps)):
    print(f"[{title}]")
    print(f" singlet-triplet = {pair[0]:.5f} hartree = {pair[0]*HARTREE_EV:.3f} eV")
    print(f" odd singlet = {pair[1]:.5f} hartree = {pair[1]*HARTREE_EV:.3f} eV")
print(f"static environment response, RPA = {response_rpa:.3f} 1/hartree")
print(f"static environment response, exact = {response_exact:.3f} 1/hartree")
print(f"fast-environment test: D = {fast_d:.1f} hartree")
print(f"fractional narrowing, G0W0 subtraction = {narrow_gw:.4e}")
print(f"fractional narrowing, oscillator = {narrow_exact:.4e}")
print("every check passed")
```

Output:

```
bare active splitting Delta = 0.0800 hartree
bare environment splitting D = 0.3000 hartree
U, v12 = 0.300, 0.200 hartree
U_env, v34 = 0.300, 0.200 hartree
v13, v14 = 0.220, 0.140 hartree
K, K_env, M = 0.0500, 0.0500, 0.0400 hartree
relative error of W if mixed transitions are dropped = 0.057
[local start]
 mean-field active splitting = 0.08000 hartree
 environment RPA frequency = 0.38730 hartree
 K_rest = 0.03720 hartree
 W_rest 11, 12 = 0.28720, 0.21280 hartree
 full RPA modes = 0.13324, 0.39325 hartree
 active-model RPA mode = 0.13529 hartree
 correlation splitting, full = 0.02622 hartree
 correlation splitting, active = 0.01520 hartree
 G0W0 splitting, self-energy at mean-field energies = 0.30622 hartree
 HF-like one-body splitting = -0.13280 hartree
 HF-like singlet-triplet = 0.10071 hartree = 2.741 eV
 HF-like odd singlet = 0.17511 hartree = 4.765 eV
 G0W0 one-body splitting = 0.07822 hartree
 G0W0 singlet-triplet = 0.04941 hartree = 1.345 eV
 G0W0 odd singlet = 0.12381 hartree = 3.369 eV
[exchange start]
 mean-field active splitting = 0.28000 hartree
 environment RPA frequency = 0.59161 hartree
 K_rest = 0.04086 hartree
 W_rest 11, 12 = 0.29086, 0.20914 hartree
 full RPA modes = 0.34481, 0.60457 hartree
 active-model RPA mode = 0.35236 hartree
 correlation splitting, full = 0.01502 hartree
 correlation splitting, active = 0.00839 hartree
 G0W0 splitting, self-energy at mean-field energies = 0.29502 hartree
 HF-like one-body splitting = 0.07086 hartree
 HF-like singlet-triplet = 0.04094 hartree = 1.114 eV
 HF-like odd singlet = 0.12265 hartree = 3.337 eV
 G0W0 one-body splitting = 0.07749 hartree
 G0W0 singlet-triplet = 0.04674 hartree = 1.272 eV
 G0W0 odd singlet = 0.12846 hartree = 3.495 eV
[full diagonalization]
 singlet-triplet = 0.05002 hartree = 1.361 eV
 odd singlet = 0.11856 hartree = 3.226 eV
[uncoupled environment]
 singlet-triplet = 0.04434 hartree = 1.207 eV
 odd singlet = 0.14434 hartree = 3.928 eV
[retarded W_rest, bare splitting]
 singlet-triplet = 0.04924 hartree = 1.340 eV
 odd singlet = 0.12232 hartree = 3.329 eV
static environment response, RPA = 8.000 1/hartree
static environment response, exact = 9.438 1/hartree
fast-environment test: D = 40.0 hartree
fractional narrowing, G0W0 subtraction = 3.1778e-04
fractional narrowing, oscillator = 3.1915e-04
every check passed
```
